# Why self-limiting cycles reduce etch nonuniformity across a wafer

**Question.** The flux of reactive species onto a wafer is rarely the same at the centre and at the edge. In continuous plasma etching this difference appears in the etched depth. In atomic-layer etching the surface is first modified by a reactive gas, the gas is pumped away, and ions then remove the modified layer. The same uneven fluxes strike the same wafer. Why should the depth be more uniform, by how much, and when does the advantage fail?

## The mechanism: arrivals that find no free site

Consider a surface with a fixed number of reactive sites per area. An arriving radical can modify an unmodified site but does nothing at a modified one. Where the flux is high the sites fill early, and later arrivals are wasted. Where it is low they fill late. If the step lasts long enough for both places, both end with nearly the same modified layer. The flux difference has become a difference in completion time.

The ion step must have the same property. It must remove the modified layer and then nearly stop, because the ions have too little energy to sputter much unmodified material. The removed depth is then set by the thickness of the modified layer instead of the number of arrivals.

This argument needs two finite supplies: free sites in the first step and modified sites in the second. It also needs the layer thickness itself to be uniform.

## The two half-steps

Let \(\theta\) be the modified fraction of the sites. The model has one layer, identical sites, no redeposition, and no overlap between the steps. Removing a modified site exposes an unmodified one.

Let \(\Gamma\) be the local neutral flux, \(s_0\) the reaction probability on an unmodified surface, and \(N\) the number of reactant atoms per area at saturation. The uptake per area is \(s_0\Gamma(1-\theta)\). Division by \(N\) gives

\[
\frac{d\theta}{dt}=k_m(1-\theta),\qquad k_m=\frac{s_0\Gamma}{N}.
\]

The unmodified fraction therefore decays exponentially. After a step of length \(t_m\), starting from \(\theta_0\),

\[
1-\theta=(1-\theta_0)e^{-a},\qquad a=k_mt_m .
\]

From a bare surface, the time at which a fraction \(\delta\) remains unmodified follows from \(e^{-k_mt}=\delta\):

\[
t_\delta=\frac{\ln(1/\delta)}{k_m}\propto\frac1\Gamma .
\]

A place with 20% less flux needs \(1/0.8=1.25\) times as long.

In the ion step, let \(J\) be the ion flux, \(Y\) the number of surface atoms removed per ion from a fully modified surface, and \(n_s\) the number of such atoms per area in one layer. Then

\[
\frac{d\theta}{dt}=-k_r\theta,\qquad k_r=\frac{YJ}{n_s}.
\]

After a time \(t_r\), the fraction \(e^{-b}\) of the modified sites remains, with \(b=k_rt_r\). The pure numbers \(a\) and \(b\) are the doses of the two steps.

## Removal in the repeating cycle

Write \(A=e^{-a}\) and \(B=e^{-b}\). Let \(r\) be the modified fraction left by the previous cycle and \(\theta_1\) the fraction after modification. Then

\[
\theta_1=1-(1-r)A .
\]

The next residue is \(B\theta_1=B(1-A)+AB\,r\). A deviation of \(r\) from its repeating value is thus multiplied by \(AB=e^{-(a+b)}\) in each cycle, so the start is soon forgotten when the doses are large. In the repeating state \(r=B\theta_1\), and

\[
\theta_1=1-A+AB\theta_1
\quad\Longrightarrow\quad
\theta_1=\frac{1-A}{1-AB}.
\]

The ions remove the fraction \(1-B\) of this layer. If a complete layer corresponds to the depth \(d_0\), the removal per cycle is

\[
E=d_0\frac{(1-e^{-a})(1-e^{-b})}{1-e^{-(a+b)}} .
\]

A simulation with random hits on 200,000 sites tests this law without using rate equations. For \(a=0.9\) and \(b=1.4\) it gives \(E/d_0=0.4971\), against 0.4969 from the formula.

The shortfall from a complete layer is

\[
1-\frac{E}{d_0}
=\frac{1-AB-(1-A-B+AB)}{1-AB}
=\frac{A+B-2AB}{1-AB}.
\]

It cannot exceed \(A+B\), because

\[
(A+B)(1-AB)-(A+B-2AB)=AB(2-A-B)\ge0 .
\]

Every point on the wafer therefore has \(E/d_0\) between \(1-(A+B)\) and 1. For any flux map, with \(d_0\) uniform,

\[
\frac{E_{\max}-E_{\min}}{d_0}\le e^{-a_{\min}}+e^{-b_{\min}} .
\]

The weakest doses on the wafer control the bound. The step lengths must be chosen for those places, not for the average flux.

## How much of a flux error survives

For small variations the useful quantity is the relative change of \(E\) divided by the relative change of a flux. At fixed step time this is \(S_a=\partial\ln E/\partial\ln a\) for the neutral flux. From

\[
\ln\frac{E}{d_0}=\ln(1-e^{-a})+\ln(1-e^{-b})-\ln(1-e^{-(a+b)})
\]

differentiation and multiplication by \(a\) give

\[
S_a=\frac{a}{e^a-1}-\frac{a}{e^{a+b}-1}.
\]

Since \(E\) is symmetric in the two doses, \(S_b\) follows by exchanging \(a\) and \(b\). For large doses \(S_a\approx ae^{-a}\). The factor \(a\) appears because a given relative flux error changes the dose in proportion to \(a\). The factor \(e^{-a}\) is the fraction of sites still able to respond.

Saturating one step is not enough. If \(a\to\infty\), then \(S_a\to0\), but

\[
S_b\to\frac{b}{e^b-1},
\]

which approaches 1 for a short ion step. The surface is then fully modified everywhere, yet the removed depth follows the ion flux.

## Why continuous etching lacks this protection

With both fluxes on together, the steady coverage obeys \(k_m(1-\theta)=k_r\theta\). Hence \(\theta=k_m/(k_m+k_r)\), and the etch rate is

\[
R=d_0k_r\theta=d_0\frac{k_mk_r}{k_m+k_r}.
\]

The cycle law contains this limit. For small doses its numerator is \(ab\) and its denominator \(a+b\), so \(E\approx d_0ab/(a+b)\). With both steps of length \(\tau\), division by \(\tau\), the exposure time to each flux, gives \(R\). Very short alternating steps thus have the same sensitivity to flux as continuous etching. Averaged over the total time \(2\tau\), their rate is half as large, because each flux is on for only half the time.

Differentiating \(\ln R\) gives

\[
\frac{\partial\ln R}{\partial\ln k_m}=\frac{k_r}{k_m+k_r},\qquad
\frac{\partial\ln R}{\partial\ln k_r}=\frac{k_m}{k_m+k_r}.
\]

Their sum is 1. More neutral flux can make the rate less sensitive to neutrals, but it makes it equally more sensitive to ions. A variation common to both fluxes passes to the rate in full, while opposite variations of the two fluxes partly cancel. Saturated cycles break this sum rule because exposure can continue after the supply of reactive sites has run out.

## Slowing down is not the same as stopping

Suppose that the modified thickness \(h\) grows ever more slowly but has no plateau:

\[
\frac{dh}{dt}=c\,\Gamma e^{-h/L},
\]

with constants \(c\) and \(L\). Separation gives \(e^{h/L}dh=c\,\Gamma dt\). Integration from zero thickness yields

\[
L(e^{h/L}-1)=c\,\Gamma t
\quad\Longrightarrow\quad
h=L\ln(1+u),\qquad u=\frac{c\,\Gamma t}{L}.
\]

The relative sensitivity to flux is

\[
\frac{d\ln h}{d\ln u}=\frac{u}{(1+u)\ln(1+u)} .
\]

At \(u=6.48\) it is 0.43, and ten times the dose lowers it only to 0.24. At \(a=6.48\), the saturating step has a sensitivity of about 0.01. A removal curve that looks flat over a short range of times is therefore weak evidence of self-limitation.

## A wafer in numbers

Take a Ga₂O₃ wafer etched by chlorinating radicals and argon ions, with rough chosen process values. The material enters through its density, 5.9 g/cm³, and its stoichiometry. With two Ga atoms per formula unit of molar mass 187.44 g/mol, a removed depth \(d_0=0.12\) nm contains

\[
n_s=\frac{2(5.9)(6.022\times10^{23})}{187.44}(1.2\times10^{-8})
=4.55\times10^{14}\ \text{cm}^{-2}
\]

Ga atoms. If Ga leaves as GaCl₃, saturation needs three Cl per Ga, so \(N=1.365\times10^{15}\) cm⁻². Oxygen is assumed to leave without limiting the rate. This count is bookkeeping, not a picture of the real surface. It is about one and a half times a close-packed Cl layer (\(9.4\times10^{14}\) cm⁻² at a spacing of 3.5 Å), so the Cl would have to be mixed through the depth \(d_0\). Free GaCl₃ is also volatile and would not wait for the ions, so a layer that persists until the ion step must hold Ga that is still bound to the solid. With two Cl per Ga instead of three, \(k_m\) would be 1.5 times larger and the ideal nonuniformity found below would be 0.08% instead of 0.27%.

The radicals are treated as Cl atoms of mass \(m\) at pressure \(p=1\) mTorr and temperature \(T=400\) K. Kinetic theory gives \(\Gamma=p/\sqrt{2\pi mk_BT}=2.95\times10^{17}\) cm⁻² s⁻¹ at the centre. With \(s_0=0.005\),

\[
k_m=\frac{0.005(2.95\times10^{17})}{1.365\times10^{15}}=1.08\ \text{s}^{-1}.
\]

An ion current of 0.2 mA/cm² is \(1.248\times10^{15}\) ions cm⁻² s⁻¹. With \(Y=0.3\) Ga per ion,

\[
k_r=\frac{0.3(1.248\times10^{15})}{4.549\times10^{14}}=0.823\ \text{s}^{-1}.
\]

From centre to edge the neutral flux falls by 20% and the ion flux by 10%, both quadratically in radius. The time for 99% modification is \(\ln100/1.081=4.26\) s at the centre and \(4.26/0.8=5.33\) s at the edge. A modification step of 6 s covers both. The ion step lasts 8 s.

The doses \((a,b)\) are \((6.48,6.59)\) at the centre and \((5.19,5.93)\) at the edge. The products \(AB\) are negligible here, so the shortfalls are

\[
\begin{aligned}
\text{centre:}\quad &0.0015+0.0014=0.0029,\\
\text{edge:}\quad &0.0056+0.0027=0.0083 .
\end{aligned}
\]

The removal per cycle is thus 0.1197 nm at the centre and 0.1190 nm at the edge. The range is 0.53% of \(d_0\), within the bound of 0.83%. The centre sensitivities, 0.0099 and 0.0091, would predict a drop of only \(0.2(0.0099)+0.1(0.0091)=0.29\%\). The actual drop is larger because the shortfall grows exponentially as the dose falls.

Define nonuniformity as half the range divided by the area mean. It is 0.27% for the ideal cycles and 7.9% for continuous etching at the same fluxes, a reduction by a factor of about 30. This factor belongs to fluxes that fall together. If the neutral flux fell by 20% while the ion flux rose by 20%, the two changes would partly cancel in continuous etching, giving 0.90% against 0.15% for the ideal cycles, a factor of about 6. After 100 cycles the centre is 11.97 nm deep and the edge 0.06 nm shallower. Continuous etching to the same centre depth would leave the edge about 1.7 nm shallower.

The price is time. The cycles need 1400 s of exposure, without counting purges, against 213 s for continuous etching to the same centre depth.

Cutting the ion step alone to 0.4 s raises the nonuniformity to 4.5%, although modification is still nearly complete. The centre dose is then \(b=0.33\), for which \(b/(e^b-1)\approx0.84\): most of the ion-flux variation has returned.

## Too much exposure also does harm

Real steps can keep removing material after their main reaction has saturated. Such extra removal is called side etching here; the term does not mean lateral etching under a mask. Suppose that modified sites also leave chemically during the neutral step, at a rate constant \(\kappa k_m\) proportional to the same flux. Let \(q=k_mt\) be the running dose. From a bare surface,

\[
\frac{d\theta}{dq}=1-(1+\kappa)\theta,\qquad
\theta(q)=\frac{1-e^{-(1+\kappa)q}}{1+\kappa}.
\]

If the ion step then removes all modified sites, everything taken up is eventually removed. The total removal is therefore the integrated uptake:

\[
\begin{aligned}
\frac{E}{d_0}&=\int_0^a(1-\theta)\,dq\\
&=\frac{\kappa a}{1+\kappa}+\frac{1-e^{-(1+\kappa)a}}{(1+\kappa)^2}.
\end{aligned}
\]

The first term grows with flux without limit. The absolute sensitivity, in units of \(d_0\), is

\[
a\frac{d(E/d_0)}{da}=a[1-\theta(a)]
=\frac{a[\kappa+e^{-(1+\kappa)a}]}{1+\kappa}.
\]

With \(x=(1+\kappa)a\), this is proportional to \(x(\kappa+e^{-x})\), whose derivative is \(\kappa-(x-1)e^{-x}\). The stationary points obey

\[
(x-1)e^{-x}=\kappa .
\]

The left side peaks at \(e^{-2}\) when \(x=2\). For \(0<\kappa<e^{-2}\) there are two roots. At the larger one the derivative changes from negative to positive, so it is a local minimum of the sensitivity. For \(\kappa=0.002\) it lies at \(a=8.17\), or \(8.17/1.081=7.6\) s at the centre, where the absolute sensitivity is 0.019. Beyond this dose, a small flux error at the centre has a growing effect. The edge receives less flux and needs more time, so for the 20% drop used here the best common step is longer, about 8.5 s if ion removal is complete. Still longer steps make the whole wafer less uniform.

Ions can likewise sputter unmodified sites, with a rate constant \(\sigma k_r\). Starting from full modification, the unmodified fraction at running ion dose \(q\) is \(1-e^{-q}\), which adds

\[
\sigma\int_0^b(1-e^{-q})\,dq=\sigma(b-1+e^{-b})
\]

to \(E/d_0\). A yield of 0.002 Ga per ion from the unmodified surface gives \(\sigma=0.002/0.3=0.0067\). At the centre this adds \(0.0067\times5.59=3.7\%\) of a layer.

With both channels present, the centre removal is 0.1252 nm per cycle, more than \(d_0\), and the nonuniformity is 0.59%. Lengthening both steps by a factor of 1.5 lowers it to 0.51%, but factors of 2 and 4 raise it to 0.64% and 1.16%. At one quarter of the original times it is 5.9%. Cycling alone therefore gives little protection; the steps must be long enough to saturate and short enough to limit side etching.

## What a real wafer changes

Chlorine-based plasmas are used to etch Ga₂O₃, and removal of roughly a tenth of a nanometre per cycle is a reasonable scale for atomic-layer etching. The reaction probability, yields and side-etch ratios above are assumptions, not measured properties. The 20% neutral-flux drop is large for a well-tuned reactor and was chosen to make the effect visible. The ideal 0.27% is consequently a result of the model, not a forecast for a tool.

Identical sites are a doubtful assumption on a rough or ion-damaged surface. Let 10% of the sites react with one fifth of the normal probability, and let ion removal be complete. At the centre their unmodified fraction is \(e^{-0.2(6.48)}=0.27\), so these sites alone leave 2.7% of the whole layer unmodified. The nonuniformity rises from 0.20% to 0.61%. Longer modification would help here, but it also feeds chemical side etching.

Imperfect purging breaks the separation of the steps. If 0.1% of the neutral flux remains during the ion step, the extra uptake at the centre is at most \(0.001(1.081)(8)=0.00865\) of a layer, because the uptake rate cannot exceed its value on a bare surface.

Finally, saturation cannot correct a nonuniform plateau. As a trial law, let \(d_0\) vary as the square root of ion energy, and let that energy fall from 40 eV at the centre to 39 eV at the edge. This alone gives a nonuniformity of 0.63%, more than twice the ideal flux contribution. Without side etching, longer exposure does not reduce it, since each place is approaching a different final value. The real dependence on ion energy must be measured: it can be weaker where the removal per cycle is nearly constant over a window of energies, and stronger near a removal threshold. If it is as strong as in this trial law and side etching is small, control of ion energy can matter more than further levelling of the fluxes once both steps are near saturation.

The numerical output below lists the values for this wafer.

## Numbers as computed

```
Random-hit test removal/d0: 0.4971
Cycle-law test removal/d0: 0.4969
Ga2O3 density: 5.9 g/cm3
Complete removal d0: 0.12 nm
Ga sites per cycle: 4.549e+14 cm^-2
Cl atoms to saturate: 1.365e+15 cm^-2
Radical pressure: 1 mTorr
Gas temperature: 400 K
Centre neutral flux: 2.95e+17 cm^-2 s^-1
Reaction probability: 0.005
Centre ion current: 0.2 mA/cm2
Centre ion flux: 1.248e+15 cm^-2 s^-1
Modified-surface yield: 0.3 Ga/ion
Centre k_m: 1.081 s^-1
Centre k_r: 0.8232 s^-1
Step times modification, ion: 6.0, 8.0 s
Edge flux drops neutral, ion: 20, 10 %
Dose a centre, edge: 6.484, 5.187
Dose b centre, edge: 6.585, 5.927
99% modification time centre, edge: 4.261, 5.327 s
Ideal removal/cycle centre, edge: 0.11965, 0.11901 nm
Centre sensitivities S_a, S_b: 0.00991, 0.00909
Ideal removal range/d0: 0.532 %
Bound on range/d0: 0.8254 %
Ideal ALE nonuniformity: 0.2674 %
Continuous nonuniformity: 7.879 %
Continuous sensitivities neutral, ion: 0.4324, 0.5676
Ion step cut to 5%: time: 0.4 s
Ion step cut to 5%: nonuniformity: 4.534 %
Depth after 100 ideal cycles centre, edge: 11.965, 11.901 nm
ALE exposure time without purges: 1400 s
Continuous time for same centre depth: 213.4 s
Log-growth sensitivity at a, 10a: 0.4304, 0.2352
Chemical side-etch ratio kappa: 0.002
Unmodified-surface yield: 0.002 Ga/ion
Sputter ratio sigma: 0.006667
Nonuniformity with chemical etching: 0.3915 %
Nonuniformity with sputtering: 0.4697 %
Nonuniformity with both side channels: 0.5881 %
Removal/cycle with both, centre, edge: 0.12520, 0.12374 nm
Best modification dose, chemical channel only: 8.171
Absolute sensitivity at that dose, over d0: 0.01858
Both steps times 0.25: nonuniformity 5.864 %
Both steps times 0.50: nonuniformity 2.631 %
Both steps times 1.00: nonuniformity 0.588 %
Both steps times 1.50: nonuniformity 0.510 %
Both steps times 2.00: nonuniformity 0.638 %
Both steps times 4.00: nonuniformity 1.160 %
Slow sites: fraction 0.10, relative reaction probability 0.20
Complete ion removal, one/two site kinds: nonuniformity 0.204, 0.608 %
Purge residue 0.1% of neutral flux: extra uptake at most 0.865 % of a layer
Ion energy centre, edge: 40.0, 39.0 eV
Nonuniformity if d0 varies as root ion energy: 0.6329 %
```
